# Why a charged interface has no unique dipole moment: test program

```python
# RESULT UNDER TEST: for a planar charge density rho(x) with net sheet charge
# sigma, the moment p(x0) = integral (x-x0) rho dx obeys p(x0+a) = p(x0)-sigma*a.
# In a layered dielectric the dipole step P(x0) = integral rho [s(x)-s(x0)] dx,
# s(x) = integral_0^x dx'/eps, changes by -sigma*a/eps within one layer, while the flat-band shift
# V = -sigma [s(x0)-s(gate)] - P(x0) does not depend on x0.
# x: nm, from gate to silicon; x = 0 is the high-k/interlayer boundary.
# Internal units: nm, volt, elementary charge e.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded

EPS0 = const.epsilon_0 / const.e * 1e-9          # e/(V nm)
TO_UC = const.e * 1e20                           # e/nm^2 -> uC/cm^2
PER_CM2 = 1e-14                                  # cm^-2 -> nm^-2
K_HIGH, K_INTER, K_SI = 20.0, 3.9, 11.7          # rough relative permittivities
T_HIGH, T_INTER = 3.0, 1.0                       # nm
N_PLUS, N_MINUS = 3.5e13 * PER_CM2, 3.0e13 * PER_CM2
X_PLUS, X_MINUS, WIDTH = -0.10, 0.15, 0.04       # nm
SIGMA = N_PLUS - N_MINUS
SHIFT = 0.2                                      # nm, displacement of the plane
TEMPERATURE = 300.0
V_THERMAL = const.k * TEMPERATURE / const.e


def density(x, n_plus=N_PLUS, x_minus=X_MINUS):
    def bell(c):
        return np.exp(-0.5 * ((x - c) / WIDTH)**2) / (WIDTH * np.sqrt(2*np.pi))
    return n_plus * bell(X_PLUS) - N_MINUS * bell(x_minus)


def integrate(f):
    return quad(f, -0.7, 0.0, epsabs=1e-12)[0] + quad(f, 0.0, 0.7, epsabs=1e-12)[0]


def elastance(x):
    return x / (EPS0 * (K_HIGH if x < 0 else K_INTER))


def moment(x0, **kw):
    return integrate(lambda x: (x - x0) * density(x, **kw))


def dipole_step(x0, **kw):
    return integrate(lambda x: (elastance(x) - elastance(x0)) * density(x, **kw))


def mesh(layers, x_left):
    steps, eps = [], []
    for thickness, kappa in layers:
        n = int(round(thickness / 0.005))
        steps.append(np.full(n, thickness / n))
        eps.append(np.full(n, kappa * EPS0))
    steps, eps = np.concatenate(steps), np.concatenate(eps)
    return x_left + np.r_[0.0, np.cumsum(steps)], steps, eps


def node_charges(x, steps, **kw):
    return density(x, **kw) * (np.r_[steps, 0] + np.r_[0, steps]) / 2


def solve_potential(steps, eps, charge, screening=0.0):
    # -(eps phi')' + screening*phi = rho; phi = 0 at left, zero field at right
    g = eps / steps
    m = screening * steps / 2
    diagonal = g + m
    diagonal[:-1] += g[1:] + (m[1:] if np.ndim(m) else m)
    band = np.zeros((3, len(g)))
    band[0, 1:] = -g[1:]
    band[1] = diagonal
    band[2, :-1] = -g[1:]
    return np.r_[0.0, solve_banded((1, 1), band, charge[1:])]


def stack(t_high):
    return mesh([(t_high, K_HIGH), (T_INTER, K_INTER)], -t_high)


def flat_band(t_high=T_HIGH, **kw):
    x, steps, eps = stack(t_high)
    return -solve_potential(steps, eps, node_charges(x, steps, **kw))[-1]


def node(x, position):
    return int(np.argmin(abs(x - position)))


# Moment from its definition, and the gap between extended outer potentials
x, steps, eps = mesh([(2.0, 1.0), (2.0, 1.0)], -2.0)
phi = solve_potential(steps, eps, node_charges(x, steps))
left = np.polyfit([-2, -1], [phi[node(x, -2)], phi[node(x, -1)]], 1)
right = np.polyfit([1, 2], [phi[node(x, 1)], phi[node(x, 2)]], 1)
assert abs((left[0] - right[0]) - SIGMA / EPS0) < 1e-6
for plane in (-0.5, -SHIFT, 0.0, SHIFT, 0.5):
    assert abs(moment(plane) - (moment(0.0) - SIGMA * plane)) < 1e-9
    gap = np.polyval(right, plane) - np.polyval(left, plane)
    assert abs(gap - moment(plane) / EPS0) < 1e-5
    assert abs(moment(plane, n_plus=N_MINUS) - moment(0, n_plus=N_MINUS)) < 1e-9
centroid = moment(0.0) / SIGMA
assert abs(moment(centroid)) < 1e-9

# Dielectric stack: Poisson solution against sheet term plus dipole term
planes = [-T_HIGH, -SHIFT, 0.0, SHIFT, T_INTER]
dipoles = [dipole_step(p) for p in planes]
sheets = [-SIGMA * (elastance(p) - elastance(-T_HIGH)) for p in planes]
v_total = flat_band()
x, steps, eps = stack(T_HIGH)
phi_true = solve_potential(steps, eps, node_charges(x, steps))
for plane, dipole, sheet in zip(planes, dipoles, sheets):
    assert abs(sheet - dipole - v_total) < 1e-5
    assert abs(dipole - (dipoles[2] - SIGMA * elastance(plane))) < 1e-7
for plane, dipole in list(zip(planes, dipoles))[1:4]:
    # replace the true charge by a sheet and a thin dipole at the chosen plane
    j = node(x, plane)
    model = np.zeros_like(x)
    pair = dipole * eps[j] / steps[j]
    model[j] += SIGMA - pair
    model[j + 1] += pair
    phi_model = solve_potential(steps, eps, model)
    for place in (-1.5, 0.8, 1.0):
        assert abs(phi_model[node(x, place)] - phi_true[node(x, place)]) < 1e-5

# Neutral interface, and two equally charged interfaces
neutral = [dipole_step(p, n_plus=N_MINUS) for p in planes]
assert np.ptp(neutral) < 1e-7
assert abs(flat_band(n_plus=N_MINUS) + neutral[0]) < 1e-5
differences = [dipole_step(p, x_minus=0.20) - d for p, d in zip(planes, dipoles)]
assert np.ptp(differences) < 1e-7
assert abs(flat_band(x_minus=0.20) - v_total + differences[0]) < 1e-5

# Thickness series, with thickness counted from two different planes
thickness = np.array([3.0, 4.0, 5.0, 6.0])
series = np.array([flat_band(t) for t in thickness])
slope, intercept = np.polyfit(thickness, series, 1)
intercept_moved = np.polyfit(thickness - SHIFT, series, 1)[1]
assert abs(slope + SIGMA / (EPS0 * K_HIGH)) < 1e-6
assert abs(intercept + dipoles[2]) < 1e-5
assert abs(intercept_moved + dipoles[1]) < 1e-5
t_zero = -dipoles[2] * EPS0 * K_HIGH / SIGMA
assert abs(flat_band(t_zero)) < 1e-5

# Neglected: gradual permittivity over 0.5 nm
middle = (x[1:] + x[:-1]) / 2
graded = EPS0 * np.interp(middle, [-0.25, 0.25], [K_HIGH, K_INTER])
v_graded = -solve_potential(steps, graded, node_charges(x, steps))[-1]

# Neglected: screening depth of the metal gate
SCREEN = 0.05                                    # nm, rough
xm, sm, em = mesh([(1.0, 1.0), (T_HIGH, K_HIGH), (T_INTER, K_INTER)], -T_HIGH - 1)
in_metal = (xm[1:] + xm[:-1]) / 2 < -T_HIGH
phi_metal = solve_potential(sm, em, node_charges(xm, sm),
                            np.where(in_metal, EPS0 / SCREEN**2, 0.0))
gate_shift = -SIGMA * SCREEN / EPS0
assert abs((-phi_metal[-1] - v_total) / gate_shift - 1) < 0.01


# Neglected: random lateral positions of the net charges (at the boundary)
def response(k):
    # silicon-surface potential of a unit charge wave of wavenumber k
    r, th = K_SI / K_INTER, np.tanh(k * T_INTER)
    admittance = K_HIGH / np.tanh(k * T_HIGH) + K_INTER * (r + th) / (1 + r * th)
    return 1 / (EPS0 * k * admittance
                * (np.cosh(k * T_INTER) + r * np.sinh(k * T_INTER)))


xs, ss, es = mesh([(T_HIGH, K_HIGH), (T_INTER, K_INTER), (30.0, K_SI)], -T_HIGH)
for k_test in (0.5, 1.5):
    unit = np.zeros_like(xs)
    unit[node(xs, 0.0)] = 1.0
    wave_phi = solve_potential(ss, es, unit, es * k_test**2)
    assert abs(wave_phi[node(xs, T_INTER)] / response(k_test) - 1) < 1e-3
variance = SIGMA * quad(lambda k: k * response(k)**2 / (2*np.pi), 1e-9, 15)[0]
roughness = np.sqrt(variance)
rng = np.random.default_rng(7)
n_grid, length = 256, 128.0
k_axis = 2 * np.pi * np.fft.fftfreq(n_grid, length / n_grid)
k_abs = np.maximum(np.hypot(k_axis[:, None], k_axis[None, :]), 1e-9)
transfer, area = response(k_abs), (length / n_grid)**2
samples = []
for _ in range(80):
    counts = rng.poisson(SIGMA * area, (n_grid, n_grid))
    field = np.fft.ifft2(np.fft.fft2(counts) * transfer).real / area
    samples.append(np.mean((field - SIGMA * response(1e-9))**2))
# tolerance covers the sampling error of the random configurations
assert abs(np.mean(samples) / variance - 1) < 0.05

# Neglected: tunnelling of silicon electrons through the two layers
BARRIER_H, BARRIER_I, DEPTH = 1.5, 3.1, 5.0      # eV, rough
M_H, M_I, M_SI, M_GATE = 0.2, 0.5, 0.26, 1.0     # electron masses, rough
N_SI = 1e17                                      # cm^-3


def wavenumber(energy, mass):
    return np.sqrt(2 * mass * const.m_e * energy * const.e) / const.hbar * 1e-9


def transmission(energy):
    k_gate = wavenumber(energy + DEPTH, M_GATE)
    psi, slope_m = 1.0, 1j * k_gate / M_GATE
    for t, barrier, mass in ((T_HIGH, BARRIER_H, M_H), (T_INTER, BARRIER_I, M_I)):
        q = wavenumber(barrier - energy, mass)
        c, s = np.cosh(q * t), np.sinh(q * t)
        psi, slope_m = psi*c - slope_m*mass/q*s, slope_m*c - psi*q/mass*s
    k_si = wavenumber(energy, M_SI)
    incident = (psi + slope_m * M_SI / (1j * k_si)) / 2
    return (k_gate / M_GATE) / (k_si / M_SI) / abs(incident)**2


decay = 2 * (T_HIGH * wavenumber(BARRIER_H - V_THERMAL, M_H)
             + T_INTER * wavenumber(BARRIER_I - V_THERMAL, M_I))
# the exponential estimate omits a prefactor of order one
assert abs(np.log(transmission(V_THERMAL)) + decay) < 2
average = quad(lambda u: transmission(u * V_THERMAL) * np.exp(-u),
               0, 30, epsabs=0, limit=200)[0]
speed = np.sqrt(const.k * TEMPERATURE / (2 * np.pi * M_SI * const.m_e))
leakage = const.e * N_SI * 1e6 * speed * average * 1e-4
local_field = np.max(abs(np.diff(phi_true) / steps)) * 10
film_field = SIGMA / (EPS0 * K_HIGH) * 10

print(f"high-k: {T_HIGH:.1f} nm, relative permittivity {K_HIGH:.1f}")
print(f"interlayer: {T_INTER:.1f} nm, relative permittivity {K_INTER:.1f}")
print(f"positive layer: {N_PLUS/PER_CM2:.2e} cm^-2 at {X_PLUS:.2f} nm")
print(f"negative layer: {N_MINUS/PER_CM2:.2e} cm^-2 at {X_MINUS:.2f} nm")
print(f"rms width of each layer: {WIDTH:.2f} nm")
print(f"net number density: {SIGMA/PER_CM2:.2e} cm^-2")
print(f"net sheet charge: {SIGMA*TO_UC:.4f} uC/cm2")
for plane in (-SHIFT, 0.0, SHIFT):
    print(f"moment about {plane:+.1f} nm: {moment(plane)*TO_UC:.4f} uC/cm2 nm")
print(f"charge centroid: {centroid:.3f} nm")
print(f"neutral moment, any plane: {moment(0, n_plus=N_MINUS)*TO_UC:.4f} uC/cm2 nm")
print("plane (nm) | sheet term (V) | dipole step P (V) | V_FB shift (V)")
for plane, sheet, dipole in zip(planes, sheets, dipoles):
    print(f"{plane:+.1f} | {sheet:+.4f} | {dipole:+.4f} | {sheet-dipole:+.4f}")
print(f"V_FB shift from Poisson solution: {v_total:+.4f} V")
print(f"P change, plane {SHIFT} nm into interlayer: {(dipoles[3]-dipoles[2])*1e3:+.1f} mV")
print(f"P change, plane {SHIFT} nm into high-k: {(dipoles[1]-dipoles[2])*1e3:+.1f} mV")
print(f"neutral interface P, any plane: {neutral[0]:+.4f} V")
print(f"P difference, negative layer moved to 0.20 nm: {differences[0]:+.4f} V")
for t, v in zip(thickness, series):
    print(f"V_FB shift at high-k thickness {t:.1f} nm: {v:+.4f} V")
print(f"slope against high-k thickness: {slope*1e3:.2f} mV/nm")
print(f"intercept, thickness from boundary: {intercept:+.4f} V")
print(f"intercept, thickness from {-SHIFT} nm: {intercept_moved:+.4f} V")
print(f"high-k thickness for zero V_FB shift: {t_zero:.2f} nm")
print(f"V_FB shift, permittivity graded over 0.5 nm: {v_graded:+.4f} V")
print(f"gate screening length (rough input): {SCREEN:.2f} nm")
print(f"V_FB change from gate screening: {gate_shift*1e3:+.1f} mV")
print(f"inverse square root of net number density: {SIGMA**-0.5:.2f} nm")
print(f"rms lateral potential at silicon, net charges only: {roughness*1e3:.1f} mV")
print(f"thermal voltage at {TEMPERATURE:.0f} K: {V_THERMAL*1e3:.2f} mV")
print(f"high-k field at flat band: {film_field:.3f} MV/cm")
print(f"peak field inside dipole layer, sharp permittivity step: {local_field:.1f} MV/cm")
print("high-k breakdown field (rough input): 5 MV/cm")
print(f"barriers (rough): high-k {BARRIER_H} eV, interlayer {BARRIER_I} eV")
print(f"masses (rough): high-k {M_H}, interlayer {M_I}, silicon {M_SI} m_e")
print(f"gate well depth {DEPTH} eV, gate mass {M_GATE} m_e (rough)")
print(f"silicon electron density: {N_SI:.1e} cm^-3")
print(f"transmission at thermal energy: {transmission(V_THERMAL):.1e}")
print(f"one-way silicon electron leakage, interface potential omitted: {leakage:.1e} A/cm2")
print(f"drop from this leakage across 1 ohm cm2 series resistance: {leakage:.1e} V")
print("all tests passed")
```

Output:

```
high-k: 3.0 nm, relative permittivity 20.0
interlayer: 1.0 nm, relative permittivity 3.9
positive layer: 3.50e+13 cm^-2 at -0.10 nm
negative layer: 3.00e+13 cm^-2 at 0.15 nm
rms width of each layer: 0.04 nm
net number density: 5.00e+12 cm^-2
net sheet charge: 0.8011 uC/cm2
moment about -0.2 nm: -1.1215 uC/cm2 nm
moment about +0.0 nm: -1.2817 uC/cm2 nm
moment about +0.2 nm: -1.4420 uC/cm2 nm
charge centroid: -1.600 nm
neutral moment, any plane: -1.2016 uC/cm2 nm
plane (nm) | sheet term (V) | dipole step P (V) | V_FB shift (V)
-3.0 | -0.0000 | -0.1046 | +0.1046
-0.2 | -0.1267 | -0.2313 | +0.1046
+0.0 | -0.1357 | -0.2404 | +0.1046
+0.2 | -0.1821 | -0.2868 | +0.1046
+1.0 | -0.3677 | -0.4723 | +0.1046
V_FB shift from Poisson solution: +0.1046 V
P change, plane 0.2 nm into interlayer: -46.4 mV
P change, plane 0.2 nm into high-k: +9.0 mV
neutral interface P, any plane: -0.2358 V
P difference, negative layer moved to 0.20 nm: -0.0696 V
V_FB shift at high-k thickness 3.0 nm: +0.1046 V
V_FB shift at high-k thickness 4.0 nm: +0.0594 V
V_FB shift at high-k thickness 5.0 nm: +0.0142 V
V_FB shift at high-k thickness 6.0 nm: -0.0311 V
slope against high-k thickness: -45.24 mV/nm
intercept, thickness from boundary: +0.2404 V
intercept, thickness from -0.2 nm: +0.2313 V
high-k thickness for zero V_FB shift: 5.31 nm
V_FB shift, permittivity graded over 0.5 nm: -0.0025 V
gate screening length (rough input): 0.05 nm
V_FB change from gate screening: -45.2 mV
inverse square root of net number density: 4.47 nm
rms lateral potential at silicon, net charges only: 34.5 mV
thermal voltage at 300 K: 25.85 mV
high-k field at flat band: 0.452 MV/cm
peak field inside dipole layer, sharp permittivity step: 13.9 MV/cm
high-k breakdown field (rough input): 5 MV/cm
barriers (rough): high-k 1.5 eV, interlayer 3.1 eV
masses (rough): high-k 0.2, interlayer 0.5, silicon 0.26 m_e
gate well depth 5.0 eV, gate mass 1.0 m_e (rough)
silicon electron density: 1.0e+17 cm^-3
transmission at thermal energy: 1.7e-13
one-way silicon electron leakage, interface potential omitted: 1.4e-08 A/cm2
drop from this leakage across 1 ohm cm2 series resistance: 1.4e-08 V
all tests passed
```
